Kohn's criterion tells an insulator from an ideal conductor by how the ground-state energy of a closed sample responds to a twist of its boundary condition. We derive the link between that response and the conductivity, evaluate it for free carriers and for band, Anderson and Mott insulators, and compute it for a half-filled Hubbard ring.

1. Premises and conventions

The sample is a cube of side L in d dimensions with periodic boundary conditions; for d = 1 it is a ring of circumference L. It holds N_e electrons of charge −e, with e > 0, and units are SI. The temperature is zero, there is no heat bath, and the response is taken to first order in the field. The ground state is nondegenerate among the states with the same numbers of up and down spins.

A uniform vector potential A along x replaces each momentum pₓ by pₓ + eA. Define

φ = eAL/ħ.   (1)

Multiplying the wave function by exp(iφΣx/L), where the sum runs over the electron coordinates, removes A from the Hamiltonian. The new wave function gains a factor exp(iφ) when one electron is carried once around the sample. Hence φ is a boundary twist, and the spectrum has period 2π in φ. For a ring, AL is the enclosed magnetic flux.

We keep φ in the Hamiltonian H. Primes on H and on energies denote derivatives with respect to φ at a reference twist φ₀. There the eigenstates are |ν⟩, the energies are E_ν, and the excitation energies are Δ_ν = E_ν − E₀ > 0. Time is τ. The real part of the conductivity σ is σ₁, and the delta function δ(ω) has unit area on the whole frequency axis, negative frequencies included.

2. The current driven by a weak field

The electric field is F = −∂A/∂τ. The operator of the mean current density is

j = −L^(−d) ∂H/∂A = −(e/ħ) L^(1−d) H′.

Drive the sample by adding to φ₀ the small twist

δφ(τ) = f exp(−izτ) + complex conjugate, with z = ω + iη.

The small positive η switches the drive on slowly from the distant past. By (1), the part of the field that varies as exp(−izτ) has the amplitude

F = izħf/(eL).   (2)

To first order the Hamiltonian becomes H + H′δφ, and the operator H′ in the current becomes H′ + H″δφ. The current therefore changes for two reasons: the operator changes, and the state changes.

The first change contributes ⟨0|H″|0⟩δφ to the mean of H′. For the second, let y_ν be the amplitude of the excited state ν, with the phase of the ground state factored out. The first-order Schrödinger equation is

iħ dy_ν/dτ = Δ_ν y_ν + ⟨ν|H′|0⟩ δφ(τ).

The solution that vanishes in the distant past is

y_ν = −⟨ν|H′|0⟩ [f exp(−izτ)/(Δ_ν − ħz) + f* exp(iz*τ)/(Δ_ν + ħz*)],

where the star denotes the complex conjugate. The mean of H′ changes by the sum of ⟨0|H′|ν⟩y_ν and its conjugate over the excited states. Collect the terms in exp(−izτ) and write M_ν = |⟨ν|H′|0⟩|². The two changes together have the amplitude K(z)f, with

K(z) = ⟨0|H″|0⟩ − Σ M_ν [1/(Δ_ν − ħz) + 1/(Δ_ν + ħz)].

Here and in the next two sections Σ runs over the excited states. The current amplitude is −(e/ħ)L^(1−d)K(z)f. Dividing it by (2) gives

σ(z) = i g K(z)/z, with g = (e²/ħ²) L^(2−d).   (3)

3. Separating the zero-frequency weight

Set z = 0 in K:

K(0) = ⟨0|H″|0⟩ − 2 Σ M_ν/Δ_ν.   (4)

Subtracting this from K(z) and splitting the remainder into partial fractions turns (3) into

σ(z) = i g K(0)/z + i g ħ Σ (M_ν/Δ_ν) [1/(ħz − Δ_ν) + 1/(ħz + Δ_ν)].   (5)

The real part of i/(ω + iη) is η/(ω² + η²). This peak has area π and tends to πδ(ω) as η → 0. Applying the same limit to each pole gives

σ₁(ω) = D δ(ω) + σ_reg(ω), with D = π g K(0),

σ_reg(ω) = π g Σ (M_ν/Δ_ν) [δ(ω − Δ_ν/ħ) + δ(ω + Δ_ν/ħ)].

D is called the Drude weight. The regular part σ_reg describes absorption into excited states. Integrate σ₁ over all frequencies. The sums over excited states cancel by (4), and the total weight is

W = D + 2π g Σ M_ν/Δ_ν = π g ⟨0|H″|0⟩.   (6)

At a given W, whatever weight is missing from D lies in absorption at nonzero frequency.

4. Kohn's formula and the criterion

Now apply a static twist δφ. The Hamiltonian changes by H′δφ + H″δφ²/2 through second order. Nondegenerate perturbation theory gives

E₀(φ₀ + δφ) = E₀ + ⟨0|H′|0⟩ δφ + [⟨0|H″|0⟩/2 − Σ M_ν/Δ_ν] δφ² + …

The square bracket is K(0)/2, so K(0) is the curvature of the ground-state energy. This yields Kohn's formula,

D = (π e²/ħ²) L^(2−d) d²E₀/dφ².   (7)

A transport coefficient has thus been expressed through the ground-state energy, with no assumption on the strength of the interaction or of the disorder.

The first term of (5) is iD/(πz). In the time domain it reads dj/dτ = (D/π)F, so a constant field makes this part of the current grow linearly in time. For a ring, j is the current and FL is the loop voltage. The term then describes an inductance

L_K = πL/D = ħ²/(e²E₀″).   (8)

Compute D at finite L and then let L grow at fixed density. If D tends to a positive constant, the system is an ideal conductor. An insulator carries no freely accelerating current, so it must have D → 0. This is Kohn's criterion. It concerns the zero-frequency weight and places no condition on σ_reg.

5. Free carriers

Take carriers of mass m and density n = N_e/L^d, with no external potential. The twist enters through the kinetic terms (pₓ + ħφ/L)²/(2m). Then H′ is a constant plus a multiple of the total momentum, which commutes with H. The nondegenerate ground state is therefore an eigenstate of H′, and every M_ν vanishes. Since H″ = N_e ħ²/(mL²), equations (4) and (7) give

D = π n e²/m.

This is independent of L, and it exhausts the total weight (6).

6. A ring of atomic sites

For the remaining cases take a ring with an even number N ≥ 4 of sites at spacing a, so that L = Na. Each site has one orbital, and the ring is half filled: N_e = N, with equal numbers of up and down spins. The Hamiltonian is

H = −t [exp(−iφ/N) R + exp(iφ/N) R†] + Σ v_j n_j + U N_d.

Here t > 0 is the hopping energy. The operator R is the sum, over sites j and both spins, of c†(j+1)c(j), which moves an electron one site forward; R† moves one backward. The site energy is v_j, and n_j counts the electrons on site j. N_d counts the doubly occupied sites, each of which costs the repulsion U. With all v_j = 0 this is the Hubbard ring. Equation (7) becomes

D/D₀ = N E₀″/t, with D₀ = π e² a t/ħ².   (9)

We choose φ₀ = π when N is a multiple of 4, and φ₀ = 0 otherwise.

For U = 0 and v_j = 0 the one-electron levels are −2t cos k, with k = (2πl + φ)/N and integer l. At our φ₀ the N/2 occupied levels lie symmetrically about k = 0, and their cosines add up to 1/sin(π/N). With two spins, E₀ = −4t/sin(π/N). Each level obeys ε″ = −ε/N², so

D/D₀ = 4/[N sin(π/N)].   (10)

This tends to 4/π for large N: the half-filled band is an ideal conductor. The next three sections add, in turn, a periodic potential, disorder and repulsion.

7. Band insulator

Take U = 0 and alternating site energies +V and −V, with V > 0. The two sublattices give a 2 × 2 eigenvalue problem whose lower band is

ε(k) = −√(V² + 4t² cos²k).

This band is full. It has period π in k, so write it as a Fourier series with terms b_s exp(2isk), s being an integer. Summing over the N/2 allowed values of k cancels every term unless s is a multiple of N/2. Including spin,

E₀(φ) = N Σ b_(pN/2) exp(ipφ), summed over all integers p.

The square root is analytic for |Im k| < κ, where sinh κ = V/(2t), because its argument has a positive real part there. On the edges of this strip |ε| ≤ B = √(2V² + 4t²). Shifting the path of the Fourier integral to the appropriate edge gives |b_s| ≤ B exp(−2|s|κ). Differentiate E₀ twice and use (9):

|D|/D₀ ≤ 2N² (B/t) Σ p² exp(−pL/ξ), with ξ = a/κ,   (11)

where now p = 1, 2, 3, … At large L the first term dominates, so the bound falls as exp(−L/ξ) times a power of L.

8. Anderson insulator

Take U = 0 and random site energies, with nondegenerate one-electron levels ε_ν at φ₀. Let h be the N × N one-electron Hamiltonian. In the expansion of det(ε − h) the phases cancel in all terms except the two that run once around the ring. Therefore

det(ε − h) = Q(ε) − 2(−t)^N cos φ,

where the polynomial Q does not depend on φ. Each level satisfies Q(ε_ν) = 2(−t)^N cos φ.

Differentiate this condition at φ₀, where sin φ₀ = 0. The first derivative gives ε_ν′ = 0. The second gives

ε_ν″ dQ/dε = −2(−t)^N cos φ₀.

At a level, dQ/dε is the product of the differences ε_ν − ε_μ over all other levels μ. Hence

|ε_ν″| = 2t exp(−L/ξ_ν), with L/ξ_ν = Σ ln(|ε_ν − ε_μ|/t),

the sum running over μ ≠ ν. By the Thouless formula for chains with nearest-neighbour hopping, ξ_ν becomes the localization length of state ν for large N. We take as the premise of an Anderson insulator that all occupied states are localized, with 0 < ξ_ν ≤ ξ for some ξ independent of N. Adding the curvatures of the N electrons gives

|D|/D₀ ≤ 2N² exp(−L/ξ).   (12)

9. Mott insulator

Take v_j = 0 and expand in t/U at fixed N. At t = 0 the lowest states have one electron on each site and arbitrary spins. Degenerate perturbation theory builds an effective spin Hamiltonian from sequences of hops that begin and end in this set of states.

In such a sequence every site recovers its charge, so the net number p of forward crossings is the same for all bonds. The phases of the hops multiply to exp(−ipφ). A nonzero p requires at least N hops. The effective Hamiltonian is therefore independent of φ at all orders below N.

At second order it is the antiferromagnetic Heisenberg ring with exchange energy 4t²/U. For even N its ground state |χ⟩ is nondegenerate, by the Lieb–Mattis theorem. The leading dependence of E₀ on φ is the mean, in this state, of the terms with N forward hops or N backward hops.

Each hop supplies a factor −t, and each of the N − 1 intermediate states supplies −1/(UN_d). Let G equal 1/N_d on states with N_d > 0 and zero on the others. The leading φ-dependent part of the energy is then

−2 w_N [t^N/U^(N−1)] cos φ, with w_N = ⟨χ|R(GR)^(N−1)|χ⟩.

The number w_N is real, because R, G and χ are real in the basis of site occupations. With C_N = w_N cos φ₀, equation (9) gives the leading term

D/D₀ = 2N C_N (t/U)^(N−1).   (13)

To find how this depends on size, we bound C_N. In the N forward hops each bond is crossed once, in any order. At an intermediate stage the bonds already crossed form r separate runs. Each run has an empty site at its start and a doubly occupied site at its end, so G supplies 1/r.

The first hop can use any of N bonds. Each later hop but the last does one of three things. It opens a new run in one of r gaps, lengthens a run at one of 2r ends, or joins two runs across one of at most r gaps. The list of these choices fixes the order of the hops around the ring. Each of these N − 2 hops thus offers at most 4r choices against a factor 1/r. The last hop has one choice, and r = 1.

The weights of all orders therefore add up to at most N·4^(N−2). A hop across one bond is the sum of two spin terms, each of operator norm 1, so the N hops contribute at most 2^N. This gives |C_N| ≤ N·4^(N−2)·2^N. For U > 8t the leading term (13) then obeys

|D|/D₀ ≤ N² [U/(8t)] exp(−L/ξ), with ξ = a/ln[U/(8t)].   (14)

Equations (11), (12) and (14) share one form: |D| is bounded by a power of L times exp(−L/ξ). The first holds for the filled band of the alternating ring, the second under the localization premise, and the third for the leading order in t/U at each N. In the Mott case the potential is uniform and the band is half filled, so the suppression comes from the repulsion: charge carried around the ring must pass through N − 1 states of energy U or more.

10. Numerical illustration: Hubbard rings of four and six sites

Take a model ring with the assumed values t = 0.5 eV and a = 0.4 nm, for which D₀ = 232 S·m/s. Besides U = 0, we take the assumed ratios U/t = 4, 8, 16 and 32. The twist is φ₀ = π for N = 4 and φ₀ = 0 for N = 6, and the two rings have 36 and 400 occupation states.

Place φ₀ on the bond that closes the ring. Its sign then cancels the fermion sign of a hop across that bond, which passes N/2 − 1 electrons of the same spin. All hopping elements equal −t, and they connect all the states. By the Perron–Frobenius theorem the ground state is nondegenerate, as section 1 requires. It is also invariant under translation, which lets us reduce the six-site matrix.

Time reversal makes E₀ even about φ₀. We obtain E₀ by diagonalization and evaluate its curvature as 2[E₀(φ₀ + θ) − E₀(φ₀)]/θ², with a step θ = 0.02. Equation (9) then gives:

U/t     D/D₀ for N = 4     D/D₀ for N = 6     ratio, six sites to four
0       1.41       1.33       0.943
4       0.950       0.653       0.687
8       0.349       0.0966       0.277
16       0.0624       0.00488       0.0783
32       0.00853       1.73 × 10⁻⁴       0.0203

The first row reproduces (10). The ratio in the last column falls with each increase of U, so the stronger the repulsion, the larger the fraction of the Drude weight that two added sites remove.

The current response gives the same D as the energy curvature. For N = 4 and U/t = 8, the total weight (6) is W = 0.7390 D₀. The sum over excited states puts 0.3903 D₀ into absorption at nonzero frequency. The remainder is 0.349 D₀, in agreement with the table.

The strong-coupling coefficients are C₄ = 36.0 and C₆ = 506. At U/t = 32, the leading term (13) gives D/D₀ = 0.00879 for four sites and 1.81 × 10⁻⁴ for six, to be compared with the last row. At this order the two added sites multiply D by 21.1 (t/U)².

In circuit terms, by (8), the six-site ring has an inductance of 2.43 × 10⁻¹¹ H without repulsion and 1.87 × 10⁻⁷ H at U/t = 32. With the same electrons on the same lattice, a given loop voltage builds up the freely accelerating current more slowly by a factor of 7690.